**Cation coordination from a partial pair distribution function**

The program tests \(n(R)=4\pi\rho_{\rm O}\int_0^R r^2g(r)\,dr\), where \(n\) is the mean number of oxygens within \(R\) of a cation, \(g\) is the cation–oxygen pair distribution function and \(\rho_{\rm O}\) is the oxygen number density. It relaxes model cells of amorphous HfO₂ and asserts that a \(g\) built from Fourier phase sums, once integrated, reproduces directly counted neighbours around both species. On a broadened fluorite lattice it asserts the expansion of the count about the cutoff and the shift between the minima of \(g\) and \(r^2g\). It also asserts the fraction of bonds lost when a film is cut from the bulk, by counting severed bonds. For these four cells the output gives a hafnium coordination of 6.01 at a cutoff of 0.266 nm, and 5.79 to 6.24 when the cutoff moves by 0.02 nm either way. As a property of the model at the imposed density of 9.5 g/cm³, where it is a strongly compressed glass under roughly 15 GPa and not an unstressed film, the coordination is 6.0 to within about 0.1, because other random starts shift both it and the cutoff. The printed standard error of 0.007 is small by chance, and about 0.04 is more realistic for four cells. Using the total atom density by mistake would give 9.01. The unrepaired faces of a 3 nm film would lower the mean by 0.21. The structure comes from a rigid-ion model with round parameters and is not a first-principles prediction.

## Numerical check

```python
"""
Result under test: the mean number of oxygens within R of a cation is
    n(R) = 4 pi rho_O * integral_0^R r^2 g(r) dr,
g = cation-oxygen pair distribution function (1 for uncorrelated positions),
rho_O = number density of the species that is counted (oxygen).
Also tested: effect of the cutoff R, of the density, of Gaussian broadening,
and of the two faces of a thin film.
Example: model amorphous HfO2, rigid ions relaxed from random starts.
Lengths in nm, energies in eV, number densities in nm^-3.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, quad
from scipy.optimize import minimize, minimize_scalar
from scipy.special import erf

rng = np.random.default_rng(7)
N_HF, N_O = 96, 192
N_ALL = N_HF + N_O
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9      # eV nm
MOLAR_MASS = 178.49 + 2 * 15.999                              # g/mol
Q_HF, Q_O = 2.4, -1.2                                         # model charges
SIGMA_HFO, SIGMA_OO, SIGMA_HFHF = 0.18, 0.22, 0.25            # core lengths, nm

is_hf = np.arange(N_ALL) < N_HF
charge = np.where(is_hf, Q_HF, Q_O)
first, second = np.triu_indices(N_ALL, 1)
charge_product = COULOMB * charge[first] * charge[second]
number_hf = is_hf[first].astype(int) + is_hf[second].astype(int)
core_length = np.array([SIGMA_OO, SIGMA_HFO, SIGMA_HFHF])[number_hf]
core_strength = np.abs(charge_product) * core_length**8 / 9


def box_length(mass_density):
    units_per_nm3 = mass_density / MOLAR_MASS * const.N_A * 1e-21
    return (N_HF / units_per_nm3) ** (1 / 3)


def energy_gradient(flat, box):
    """Shifted-force Coulomb term plus r^-9 core, nearest images."""
    x = flat.reshape(-1, 3)
    d = x[first] - x[second]
    d -= box * np.round(d / box)
    r = np.sqrt(np.einsum('ij,ij->i', d, d))
    inv = 1 / r
    reach = 0.49 * box
    inside = r < reach
    inv9 = (inv * inv * inv) ** 3
    energy = np.sum(charge_product * inside
                    * (inv - 1 / reach + (r - reach) / reach**2)
                    + core_strength * inv9)
    slope = (charge_product * inside * (1 / reach**2 - inv**2)
             - 9 * core_strength * inv9 * inv)
    pull = (slope * inv)[:, None] * d
    grad = np.stack([np.bincount(first, pull[:, c], N_ALL)
                     - np.bincount(second, pull[:, c], N_ALL)
                     for c in range(3)], axis=1)
    return energy, grad.ravel()


def random_start(box, closest=0.165):
    points = np.empty((N_ALL, 3))
    filled = 0
    while filled < N_ALL:
        trial = rng.random(3) * box
        d = points[:filled] - trial
        d -= box * np.round(d / box)
        if filled == 0 or np.min(np.sum(d * d, axis=1)) > closest**2:
            points[filled] = trial
            filled += 1
    return points


def relaxed_cell(box):
    out = minimize(energy_gradient, random_start(box).ravel(), args=(box,),
                   jac=True, method='L-BFGS-B',
                   options=dict(maxiter=300, maxcor=20))
    rms_force = np.sqrt(np.mean(out.jac**2))
    return out.x.reshape(-1, 3) % box, rms_force


def hf_to_o(x, box):
    d = x[None, N_HF:] - x[:N_HF, None]
    d -= box * np.round(d / box)
    return d, np.sqrt(np.sum(d * d, axis=2))


def broadened_density(r, d, s):
    """Density at r of a distance d after Gaussian displacement of width s."""
    return r / (d * s * np.sqrt(2 * np.pi)) * (
        np.exp(-(r - d)**2 / (2 * s * s)) - np.exp(-(r + d)**2 / (2 * s * s)))


def broadened_step(cut, d, s):
    """Probability that the displaced distance is below the cutoff."""
    w = np.sqrt(2) * s
    return (0.5 * (erf((cut - d) / w) + erf((cut + d) / w))
            - s / (d * np.sqrt(2 * np.pi))
            * (np.exp(-((cut - d) / w)**2) - np.exp(-((cut + d) / w)**2)))


# ---- model cells -------------------------------------------------------
MASS_DENSITY, LOW_DENSITY = 9.5, 9.0                          # g/cm^3
box = box_length(MASS_DENSITY)
rho_o, rho_hf = N_O / box**3, N_HF / box**3

# the analytic gradient must agree with a finite difference of the energy
start = random_start(box).ravel()
grad = energy_gradient(start, box)[1]
h = 1e-5
for c in (0, 400, 800):
    step = np.zeros_like(start)
    step[c] = h
    numeric = (energy_gradient(start + step, box)[0]
               - energy_gradient(start - step, box)[0]) / (2 * h)
    assert abs(numeric - grad[c]) < 1e-4 * np.max(np.abs(grad))

cells, forces = zip(*[relaxed_cell(box) for _ in range(4)])
assert max(forces) < 2.0            # eV/nm; bond forces are of order 100
vectors, distances = zip(*[hf_to_o(x, box) for x in cells])
pooled = np.concatenate([r.ravel() for r in distances])

# ---- pair distribution function and its first minimum -----------------
WIDTH = 0.01                        # nm, rough room-temperature broadening
grid = np.arange(0.10, 0.7201, 0.001)
radial = np.array([np.sum(broadened_density(r, pooled, WIDTH))
                   for r in grid]) / (len(cells) * N_HF)
g = radial / (4 * np.pi * rho_o * grid**2)
running_n = cumulative_trapezoid(4 * np.pi * rho_o * grid**2 * g, grid,
                                 initial=0)


def n_from_g(cut):
    return np.interp(cut, grid, running_n)


near = grid < 0.26
peak = grid[near][np.argmax(g[near])]
gap = np.flatnonzero((grid > peak) & (grid < 1.8 * peak))
i_min = gap[np.argmin(g[gap])]
assert gap[0] < i_min < gap[-1]     # a real minimum, not an end of the range
cutoff, g_min = grid[i_min], g[i_min]
i_radial = gap[np.argmin(radial[gap])]
counts = np.concatenate([np.sum(r < cutoff, axis=1) for r in distances])
n_main, n_count = n_from_g(cutoff), counts.mean()
assert abs(n_main - np.sum(broadened_step(cutoff, pooled, WIDTH))
           / (len(cells) * N_HF)) < 2e-3
assert abs(n_main - n_count) < 0.06  # only the broadening separates them
far = grid > 0.55
g_far = np.sum(g[far] * grid[far]**2) / np.sum(grid[far]**2)
assert abs(g_far - 1) < 0.15        # rho_hf would give 2, total density 2/3

# ---- independent road: g from phase sums, then the integral -----------
SMOOTH = 0.025
m_max = int(np.ceil(5 / SMOOTH * box / (2 * np.pi)))
m = np.arange(-m_max, m_max + 1)


def phase_sums(points):
    ex, ey, ez = [np.exp(2j * np.pi * np.outer(points[:, c], m) / box)
                  for c in range(3)]
    exy = (ex[:, :, None] * ey[:, None, :]).reshape(len(points), -1)
    return exy.T @ ez


cross = np.real(np.conj(phase_sums(cells[0][:N_HF]))
                * phase_sums(cells[0][N_HF:])).ravel()
m_squared = (m[:, None, None]**2 + m[None, :, None]**2
             + m[None, None, :]**2).ravel()
shell_sum = np.bincount(m_squared, cross)[1:]
k = 2 * np.pi * np.sqrt(np.arange(1, len(shell_sum) + 1)) / box
weight = shell_sum * np.exp(-(k * SMOOTH)**2 / 2) / (N_HF * N_O)
nodes, node_weights = np.polynomial.legendre.leggauss(60)
r_nodes = 0.5 * cutoff * (nodes + 1)
r_weights = 0.5 * cutoff * node_weights
g_fourier = 1 + np.sinc(np.outer(r_nodes, k) / np.pi) @ weight
ball_integral = 4 * np.pi * np.sum(r_weights * r_nodes**2 * g_fourier)
smooth_counts = broadened_step(cutoff, distances[0], SMOOTH)
n_fourier, n_direct = rho_o * ball_integral, smooth_counts.sum(1).mean()
o_fourier, o_direct = rho_hf * ball_integral, smooth_counts.sum(0).mean()
assert abs(n_fourier - n_direct) < 1e-5
assert abs(o_fourier - o_direct) < 1e-5

# density error of 5 percent with the structure factor held fixed
g_wrong = 1 + (g_fourier - 1) / 0.95
n_wrong = 4 * np.pi * 0.95 * rho_o * np.sum(r_weights * r_nodes**2 * g_wrong)
shift_fixed_s = -0.05 * rho_o * 4 * np.pi / 3 * cutoff**3
assert abs(n_wrong - n_fourier - shift_fixed_s) < 1e-8

# ---- cutoff formulas on a broadened fluorite lattice ------------------
A_LAT, S_LAT = 0.51, 0.035
rho_lat = 8 / A_LAT**3
axis = (np.arange(-6, 6) + 0.5) * A_LAT / 2
lattice_d = np.sqrt(axis[:, None, None]**2 + axis[None, :, None]**2
                    + axis[None, None, :]**2).ravel()


def radial_lat(r):
    return np.sum(broadened_density(r, lattice_d, S_LAT))


def g_lat(r):
    return radial_lat(r) / (4 * np.pi * rho_lat * r * r)


find = dict(bounds=(0.26, 0.37), method='bounded', options=dict(xatol=1e-9))
r_lat = minimize_scalar(g_lat, **find).x
r_lat_radial = minimize_scalar(radial_lat, **find).x
g0 = g_lat(r_lat)
g2 = (g_lat(r_lat + 1e-3) - 2 * g0 + g_lat(r_lat - 1e-3)) / 1e-6
shift_formula = -2 * g0 / (r_lat * g2)
shift_found = r_lat_radial - r_lat
assert abs(shift_formula / shift_found - 1) < 0.05
for delta in (-0.005, 0.005):
    change = quad(radial_lat, r_lat, r_lat + delta)[0]
    series = 4 * np.pi * rho_lat * (
        r_lat**2 * g0 * delta + r_lat * g0 * delta**2
        + (g0 / 3 + r_lat**2 * g2 / 6) * delta**3)
    assert abs(change - series) < 1e-4   # below the smallest term kept

# ---- faces of a film: cut the cells open and count lost bonds ----------
lost, bonds = 0, 0
for x, vec, r in zip(cells, vectors, distances):
    hf_index, o_index = np.nonzero(r < cutoff)
    bond = vec[hf_index, o_index]
    for offset in np.arange(50) * box / 50:
        end = (x[hf_index] + offset) % box + bond
        lost += np.sum((end < 0) | (end >= box))
        bonds += end.size
lost_counted = lost / bonds
inside = grid <= cutoff + 1e-12
mean_bond = (np.sum(grid[inside]**3 * g[inside])
             / np.sum(grid[inside]**2 * g[inside]))
lost_formula = mean_bond / (2 * box)
assert abs(lost_counted / lost_formula - 1) < 0.04
FILM = 3.0
film_loss = n_main * mean_bond / (2 * FILM)

# ---- scatter, and response of the structure to a lower density --------
cell_means = counts.reshape(len(cells), N_HF).mean(axis=1)
standard_error = cell_means.std(ddof=1) / np.sqrt(len(cells))
low_box = box_length(LOW_DENSITY)
low_cells, low_forces = zip(*[relaxed_cell(low_box) for _ in range(3)])
assert max(low_forces) < 2.0
low_means = np.array([np.sum(hf_to_o(x, low_box)[1] < cutoff) / N_HF
                      for x in low_cells])
low_error = low_means.std(ddof=1) / np.sqrt(len(low_means))
bohr = const.physical_constants['Bohr radius'][0] * 1e9

# ---- printed numbers ----------------------------------------------------
print(f"model charges Hf, O: {Q_HF}, {Q_O} e")
print(f"core lengths Hf-O, O-O, Hf-Hf: {SIGMA_HFO}, {SIGMA_OO}, {SIGMA_HFHF} nm")
print(f"cells: {len(cells)}, each with {N_HF} Hf and {N_O} O")
print(f"mass density: {MASS_DENSITY} g/cm^3; cell edge: {box:.4f} nm")
print(f"largest rms force component after relaxation: {max(forces):.3f} eV/nm")
print(f"oxygen density: {rho_o:.3f} nm^-3")
print(f"hafnium density: {rho_hf:.3f} nm^-3")
print(f"total atom density: {rho_o + rho_hf:.3f} nm^-3")
print(f"broadening width used for g: {WIDTH} nm")
print(f"first peak of g: r = {peak:.3f} nm, g = {g[near].max():.2f}")
print(f"first minimum of g (cutoff): {cutoff:.3f} nm = {cutoff / bohr:.3f} bohr")
print(f"g at the minimum: {g_min:.4f}")
print(f"mean g from 0.55 to 0.72 nm: {g_far:.3f}")
print(f"Hf coordination from the integral of g: {n_main:.3f}")
print(f"Hf coordination from sharp counting: {n_count:.3f}")
print(f"change due to broadening: {n_main - n_count:+.4f}")
print(f"standard error between cells: {standard_error:.3f}")
for number in range(counts.min(), counts.max() + 1):
    print(f"share of Hf with {number} oxygens: {100 * np.mean(counts == number):.1f} %")
print(f"standard deviation of individual coordination: {counts.std():.3f}")
print(f"mean Hf-O distance inside cutoff: {mean_bond:.4f} nm")
print(f"slope dn/dR at cutoff: {radial[i_min]:.2f} per nm")
print(f"coordination at cutoff - 0.02 nm: {n_from_g(cutoff - 0.02):.3f}")
print(f"coordination at cutoff + 0.02 nm: {n_from_g(cutoff + 0.02):.3f}")
print(f"minimum of r^2 g: {grid[i_radial]:.3f} nm, n = {n_from_g(grid[i_radial]):.3f}")
print(f"n if total density is wrongly used: {n_main * (rho_o + rho_hf) / rho_o:.3f}")
print(f"n if Hf density is wrongly used: {n_main * rho_hf / rho_o:.3f}")
print(f"O coordination by Hf, same g with Hf density: {n_main * rho_hf / rho_o:.3f}")
print(f"Fourier test, smoothing {SMOOTH} nm, Hf: {n_fourier:.6f}, counted {n_direct:.6f}")
print(f"Fourier test, same smoothing, O: {o_fourier:.6f}, counted {o_direct:.6f}")
print(f"density 5 % too low, g fixed: change of n {-0.05 * n_main:+.3f}")
print(f"density 5 % too low, structure factor fixed: {shift_fixed_s:+.3f}")
print(f"fluorite test: edge {A_LAT} nm, broadening {S_LAT} nm")
print(f"fluorite test: minimum of g at {r_lat:.5f} nm, g = {g0:.4f}")
print(f"fluorite test: shift to minimum of r^2 g, found {shift_found:.6f} nm")
print(f"fluorite test: same shift by formula {shift_formula:.6f} nm")
print(f"bonds lost on cutting a cell: counted {100 * lost_counted:.2f} %")
print(f"bonds lost on cutting a cell: formula {100 * lost_formula:.2f} %")
print(f"film of {FILM} nm, unrepaired faces: change of n {-film_loss:+.3f}")
print(f"relaxed at {LOW_DENSITY} g/cm^3, same cutoff: n = {low_means.mean():.3f}")
print(f"standard error of that value ({len(low_cells)} cells): {low_error:.3f}")
print("no test failed")
```

Running it gives:

```
model charges Hf, O: 2.4, -1.2 e
core lengths Hf-O, O-O, Hf-Hf: 0.18, 0.22, 0.25 nm
cells: 4, each with 96 Hf and 192 O
mass density: 9.5 g/cm^3; cell edge: 1.5229 nm
largest rms force component after relaxation: 0.294 eV/nm
oxygen density: 54.360 nm^-3
hafnium density: 27.180 nm^-3
total atom density: 81.540 nm^-3
broadening width used for g: 0.01 nm
first peak of g: r = 0.207 nm, g = 5.93
first minimum of g (cutoff): 0.266 nm = 5.027 bohr
g at the minimum: 0.1933
mean g from 0.55 to 0.72 nm: 0.955
Hf coordination from the integral of g: 6.009
Hf coordination from sharp counting: 6.016
change due to broadening: -0.0063
standard error between cells: 0.007
share of Hf with 4 oxygens: 0.3 %
share of Hf with 5 oxygens: 15.4 %
share of Hf with 6 oxygens: 67.2 %
share of Hf with 7 oxygens: 16.9 %
share of Hf with 8 oxygens: 0.3 %
standard deviation of individual coordination: 0.586
mean Hf-O distance inside cutoff: 0.2123 nm
slope dn/dR at cutoff: 9.34 per nm
coordination at cutoff - 0.02 nm: 5.789
coordination at cutoff + 0.02 nm: 6.240
minimum of r^2 g: 0.264 nm, n = 5.991
n if total density is wrongly used: 9.014
n if Hf density is wrongly used: 3.005
O coordination by Hf, same g with Hf density: 3.005
Fourier test, smoothing 0.025 nm, Hf: 5.904028, counted 5.904028
Fourier test, same smoothing, O: 2.952014, counted 2.952014
density 5 % too low, g fixed: change of n -0.300
density 5 % too low, structure factor fixed: -0.214
fluorite test: edge 0.51 nm, broadening 0.035 nm
fluorite test: minimum of g at 0.31928 nm, g = 0.0662
fluorite test: shift to minimum of r^2 g, found -0.001050 nm
fluorite test: same shift by formula -0.001045 nm
bonds lost on cutting a cell: counted 6.99 %
bonds lost on cutting a cell: formula 6.97 %
film of 3.0 nm, unrepaired faces: change of n -0.213
relaxed at 9.0 g/cm^3, same cutoff: n = 5.747
standard error of that value (3 cells): 0.037
no test failed
```
